# Bennett's Optimal Two-State Free-Energy Estimate and Its Self-Consistent Equation: a numerical check

```python
"""
Result under test: for two states 0 and 1 at one temperature, the ratio
estimator of DeltaF = F1 - F0 with least asymptotic variance obeys
    sum_0 f(w - C) = sum_1 f(C - w),   C = DeltaF + ln(n1/n0),
and its variance is 1/I - 1/n0 - 1/n1,
    I = n0 n1 integral p0 p1 / (n0 p0 + n1 p1).
Symbols (energies in units of kT unless a name ends in _ev or _mev):
    w = U1 - U0, f(x) = 1/(1 + exp(x)), n0 and n1 = independent frames,
    p0 and p1 = normalized Boltzmann densities.
Example: fcc nickel cell with nearest-neighbour springs; the surrogate
(state 0) is uniformly softer than the reference (state 1).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import minimize, minimize_scalar
from scipy.special import expit, zeta
from scipy.stats import gamma, kstest
from pyscf.data import elements

rng = np.random.default_rng(2718)
n0, n1 = 400, 100
log_ratio_n = np.log(n1 / n0)


def fermi(x):
    return expit(-x)


# ---------- six discrete states: variance expansion and best weight ----------
u0 = np.array([0.0, 0.5, 1.2, 2.0, 1.0, 0.3])
u1 = np.array([1.5, 0.8, 0.2, 0.0, 0.6, 2.0])
b0, b1 = np.exp(-u0), np.exp(-u1)
prob0, prob1 = b0 / b0.sum(), b1 / b1.sum()


def discrete_variance(weight):
    """Relative variances of the two weighted means, added."""
    g0, g1 = weight * b1, weight * b0
    part0 = (prob0 @ g0**2) / (prob0 @ g0)**2 - 1
    part1 = (prob1 @ g1**2) / (prob1 @ g1)**2 - 1
    return part0 / n0 + part1 / n1


counts0 = rng.multinomial(n0, prob0, size=30000)
counts1 = rng.multinomial(n1, prob1, size=30000)
log_estimates = np.log(counts0 @ b1 / n0) - np.log(counts1 @ b0 / n1)
sampled_var = log_estimates.var()
expanded_var = discrete_variance(np.ones(6))
assert abs(sampled_var / expanded_var - 1) < 0.06  # sampling noise and 1/n terms

search = minimize(lambda a: 1000 * discrete_variance(np.exp(a)), np.zeros(6),
                  method="BFGS", options={"gtol": 1e-8})
mixture = n0 * prob0 + n1 * prob1
found_log_weight = search.x - search.x[0]
derived_log_weight = -np.log(mixture) + np.log(mixture[0])
weight_error = np.max(np.abs(found_log_weight - derived_log_weight))
discrete_overlap = n0 * n1 * np.sum(prob0 * prob1 / mixture)
discrete_min = 1 / discrete_overlap - 1 / n0 - 1 / n1
assert weight_error < 2e-3  # finite-difference gradients in the search
assert abs(search.fun / 1000 / discrete_min - 1) < 1e-5

# ---------- nickel cell ----------
temperature = 400.0
lattice_a = 3.52             # angstrom, rough
spring0, spring1 = 2.0, 2.4  # eV/angstrom^2, round model values
kt_ev = const.k * temperature / const.e
kt_mev = 1000 * kt_ev
stiffness_ratio = spring1 / spring0
basis = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
cells = np.array([[i, j, k] for i in range(2) for j in range(2) for k in range(2)])
sites = (cells[:, None, :] + basis[None, :, :]).reshape(-1, 3)
n_atoms = len(sites)
bond_i, bond_j, bond_vec = [], [], []
for i in range(n_atoms):
    for j in range(i + 1, n_atoms):
        delta = sites[j] - sites[i]
        delta = delta - 2 * np.round(delta / 2)
        if abs(delta @ delta - 0.5) < 1e-9:
            bond_i.append(i)
            bond_j.append(j)
            bond_vec.append(delta * lattice_a)
bond_i, bond_j, bond_vec = map(np.array, (bond_i, bond_j, bond_vec))
bond_length = np.linalg.norm(bond_vec, axis=1)
bond_dir = bond_vec / bond_length[:, None]
assert len(bond_i) == 6 * n_atoms
stretch_map = np.zeros((len(bond_i), 3 * n_atoms))
for b in range(len(bond_i)):
    stretch_map[b, 3 * bond_i[b]:3 * bond_i[b] + 3] = -bond_dir[b]
    stretch_map[b, 3 * bond_j[b]:3 * bond_j[b] + 3] = bond_dir[b]
eigval, eigvec = np.linalg.eigh(stretch_map.T @ stretch_map)
assert np.sum(eigval < 1e-9) == 3
eigval, eigvec = eigval[3:], eigvec[:, 3:]
n_modes = len(eigval)


def displacements(normal_numbers, spring):
    return (normal_numbers * np.sqrt(kt_ev / (spring * eigval))) @ eigvec.T


def bond_energy(disp, spring):
    """Harmonic energy as an explicit sum over bonds, in kT."""
    return 0.5 * spring * np.sum((disp @ stretch_map.T)**2, axis=1) / kt_ev


normal_set = rng.standard_normal((4000, n_modes))
disp0 = displacements(normal_set, spring0)
shape = n_modes / 2
ks_distance = kstest(bond_energy(disp0, spring0), gamma(shape).cdf).statistic
assert ks_distance < 0.03

# ---------- quadrature over the surrogate energy t = U0/kT ----------
t = np.linspace(0.01, 160, 40001)
dens0 = gamma.pdf(t, shape)
dens1 = gamma.pdf(t, shape, scale=1 / stiffness_ratio)
w_grid = (stiffness_ratio - 1) * t
df_true = shape * np.log(stiffness_ratio)


def mean0(values):
    return trapezoid(dens0 * values, t)


def mean1(values):
    return trapezoid(dens1 * values, t)


assert abs(-np.log(mean0(np.exp(-w_grid))) - df_true) < 1e-7


def variance_at(c):
    g0, g1 = fermi(w_grid - c), fermi(c - w_grid)
    return ((mean0(g0**2) / mean0(g0)**2 - 1) / n0
            + (mean1(g1**2) / mean1(g1)**2 - 1) / n1)


for c in (2.0, 7.0, 15.0):
    ratio = mean0(fermi(w_grid - c)) / mean1(fermi(c - w_grid))
    assert abs(c - np.log(ratio) - df_true) < 1e-7
c_best = df_true + log_ratio_n
c_search = minimize_scalar(variance_at, bounds=(2, 14), method="bounded",
                           options={"xatol": 1e-8}).x
assert abs(c_search - c_best) < 1e-3
overlap = n0 * n1 * trapezoid(dens0 * dens1 / (n0 * dens0 + n1 * dens1), t)
var_min = 1 / overlap - 1 / n0 - 1 / n1
assert abs(variance_at(c_search) / var_min - 1) < 1e-6
forward_unit = mean0(np.exp(-2 * w_grid)) / mean0(np.exp(-w_grid))**2 - 1
reverse_unit = mean1(np.exp(2 * w_grid)) / mean1(np.exp(w_grid))**2 - 1
var_forward, var_reverse = forward_unit / n0, reverse_unit / n1
var_linear = 1 / (1 / var_forward + 1 / var_reverse)
assert abs(variance_at(-25.0) / var_forward - 1) < 1e-4
assert abs(variance_at(60.0) / var_reverse - 1) < 1e-4
assert var_min < var_linear < min(var_forward, var_reverse)

# ---------- many synthetic data sets: scatter of the self-consistent root ----------
replicas = 6000
many0 = (stiffness_ratio - 1) * rng.gamma(shape, size=(replicas, n0))
many1 = (stiffness_ratio - 1) * rng.gamma(shape, size=(replicas, n1)) / stiffness_ratio
root = np.full(replicas, c_best)
for _ in range(7):
    f0, f1 = fermi(many0 - root[:, None]), fermi(root[:, None] - many1)
    imbalance = f0.sum(axis=1) - f1.sum(axis=1)
    information = (f0 * (1 - f0)).sum(axis=1) + (f1 * (1 - f1)).sum(axis=1)
    root = root - imbalance / information
assert np.max(np.abs(imbalance)) < 1e-8
df_many = root - log_ratio_n
data_variances = 1 / information - 1 / n0 - 1 / n1
assert abs(df_many.var() / var_min - 1) < 0.10  # sampling noise and 1/n terms
assert abs(df_many.mean() - df_true) < 0.2 * np.sqrt(var_min)
assert abs(data_variances.mean() / var_min - 1) < 0.10

# ---------- one data set from explicit displacements ----------
frames0 = disp0[:n0]
frames1 = displacements(rng.standard_normal((n1, n_modes)), spring1)
w0 = bond_energy(frames0, spring1) - bond_energy(frames0, spring0)
w1 = bond_energy(frames1, spring1) - bond_energy(frames1, spring0)


def update(df):
    c = df + log_ratio_n
    return c - np.log(fermi(w0 - c).mean() / fermi(c - w1).mean())


iterates = [0.0]
for _ in range(200):
    iterates.append(update(iterates[-1]))
df_data = iterates[-1]
assert abs(update(df_data) - df_data) < 1e-10
c_data = df_data + log_ratio_n
f0, f1 = fermi(w0 - c_data), fermi(c_data - w1)
assert abs(f0.sum() - f1.sum()) < 1e-8
slope = (f0**2).sum() / f0.sum() + (f1**2).sum() / f1.sum() - 1
step = 1e-4
slope_numeric = (update(df_data + step) - update(df_data - step)) / (2 * step)
assert abs(slope - slope_numeric) < 1e-6
info_data = (f0 * (1 - f0)).sum() + (f1 * (1 - f1)).sum()
error_data = np.sqrt(1 / info_data - 1 / n0 - 1 / n1)
assert abs(df_data - df_true) < 4 * error_data
forward_data = -np.log(np.exp(-w0).mean())
reverse_data = np.log(np.exp(w1).mean())

# ---------- sizes of neglected effects ----------
mass = elements.MASSES[28] * const.atomic_mass


def quanta(spring):
    """Phonon quanta divided by kT."""
    omega = np.sqrt(spring * const.e / const.angstrom**2 * eigval / mass)
    return const.hbar * omega / (const.k * temperature)


def quantum_shift(spring):
    x = quanta(spring)
    return np.sum(np.log(2 * np.sinh(x / 2) / x))


x_top = quanta(spring1).max()
level_sum = np.exp(-x_top * (np.arange(3000) + 0.5)).sum()
assert abs(-np.log(level_sum) - np.log(2 * np.sinh(x_top / 2))) < 1e-10
quantum_change = quantum_shift(spring1) - quantum_shift(spring0)


def geometric_weights(spring):
    """Boltzmann factor of true-length springs relative to harmonic ones."""
    disp = displacements(normal_set, spring).reshape(-1, n_atoms, 3)
    relative = disp[:, bond_j] - disp[:, bond_i]
    stretch = np.linalg.norm(relative + bond_vec, axis=2) - bond_length
    linear = np.einsum("mbx,bx->mb", relative, bond_dir)
    extra = 0.5 * spring * np.sum(stretch**2 - linear**2, axis=1) / kt_ev
    return np.exp(-extra)


geo0, geo1 = geometric_weights(spring0), geometric_weights(spring1)
geometric_change = np.log(geo0.mean()) - np.log(geo1.mean())
blocks = (np.log(geo0.reshape(10, -1).mean(axis=1))
          - np.log(geo1.reshape(10, -1).mean(axis=1)))
geometric_error = blocks.std(ddof=1) / np.sqrt(10)
uneven = np.array([stiffness_ratio - 0.1, stiffness_ratio + 0.1])
uneven_change = shape * np.log(uneven).mean() - df_true
bulk_modulus_gpa, expansion, dos, spin_stiffness = 180.0, 4e-5, 2.0, 400.0
cell_volume = n_atoms * lattice_a**3 / 4
bulk_ev = bulk_modulus_gpa * 1e9 * const.angstrom**3 / const.e
expansion_mev = -500 * bulk_ev * cell_volume * (expansion * temperature)**2
electron_mev = -1000 * np.pi**2 / 6 * dos * n_atoms * kt_ev**2
magnon_mev = (-kt_mev * cell_volume * zeta(2.5)
              * (kt_mev / (4 * np.pi * spin_stiffness))**1.5)

# ---------- output ----------
def show(label, value, unit="", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def show_mev(label, value, digits=2):
    show(label, value * kt_mev, "meV", digits)


print(f"Six states, unit weight: variance sampled {sampled_var:.5f}, formula {expanded_var:.5f}")
print(f"Six states, least variance: search {search.fun / 1000:.6f}, formula {discrete_min:.6f}")
print(f"Six states, largest log-weight mismatch: {weight_error:.1e}")
show("Temperature", temperature, "K", 0)
show("kT", kt_mev, "meV", 3)
show("Lattice constant (rough)", lattice_a, "angstrom")
print(f"Springs: surrogate {spring0:.1f}, reference {spring1:.1f} eV/angstrom^2")
print(f"Atoms {n_atoms}, bonds {len(bond_i)}, vibrational modes {n_modes}")
print(f"Frames: surrogate n0 = {n0}, reference n1 = {n1}")
show("Top phonon quantum, reference", x_top * kt_mev, "meV", 1)
show("Kolmogorov distance of U0/kT from gamma law", ks_distance, "", 4)
show("Model DeltaF in kT", df_true, "kT", 4)
show_mev("Model DeltaF per cell", df_true)
show_mev("Model DeltaF per atom, for this cell size", df_true / n_atoms, 3)
show_mev("kT ln(n1/n0)", log_ratio_n)
show_mev("Best C, formula", c_best)
show_mev("Best C, numerical search", c_search)
show("Overlap sum I", overlap, "", 3)
show_mev("Standard error, optimal", np.sqrt(var_min), 3)
for offset in (-3, 3):
    show_mev(f"Standard error, C off by {offset:+d} kT", np.sqrt(variance_at(c_best + offset)), 3)
show_mev("Standard error, forward exponential, 400 frames", np.sqrt(var_forward), 3)
show_mev("Standard error, reverse exponential, 100 frames, rough leading-order value", np.sqrt(var_reverse), 3)
show_mev("Standard error, best linear average of these", np.sqrt(var_linear), 3)
show_mev("Standard error, forward only, 500 frames", np.sqrt(forward_unit / (n0 + n1)), 3)
print(f"Synthetic data sets: {replicas}")
show_mev("Scatter of their self-consistent roots", df_many.std(), 3)
show_mev("Mean root minus model DeltaF", df_many.mean() - df_true, 3)
show_mev("One data set: mean w in surrogate frames", w0.mean())
show_mev("One data set: mean w in reference frames", w1.mean())
for number in range(5):
    show_mev(f"One data set: DeltaF after {number} updates", iterates[number], 3)
show_mev("One data set: converged DeltaF", df_data, 3)
show_mev("One data set: error estimated from data", error_data, 3)
print(f"One data set: Fermi sums {f0.sum():.4f} and {f1.sum():.4f}")
show("One data set: slope of update at root", slope, "", 4)
show_mev("One data set: forward exponential estimate", forward_data)
show_mev("One data set: reverse exponential estimate", reverse_data)
show_mev("Neglected in DeltaF: quantum nuclei", quantum_change)
show_mev("Neglected in DeltaF: geometric anharmonicity", geometric_change)
show_mev("  its sampling error", geometric_error)
show_mev("Neglected in DeltaF: half the modes at ratio 1.1, half 1.3", uneven_change)
print(f"Rough inputs: bulk modulus {bulk_modulus_gpa:.0f} GPa, expansion {expansion:.0e} /K")
print(f"Rough inputs: {dos:.0f} states/eV/atom, spin stiffness {spin_stiffness:.0f} meV angstrom^2")
show("Size in F1: thermal expansion from static-lattice volume", expansion_mev, "meV per cell", 0)
show("Size in F1: electronic excitation", electron_mev, "meV per cell", 0)
show("Size in F1: spin waves, low-temperature bulk formula scaled to cell volume", magnon_mev, "meV per cell", 0)
show_mev("Standard error if one frame in 5 is independent", np.sqrt(5 * var_min), 3)
print("all assertions hold")
```

Output:

```
Six states, unit weight: variance sampled 0.00545, formula 0.00545
Six states, least variance: search 0.003677, formula 0.003677
Six states, largest log-weight mismatch: 1.7e-08
Temperature: 400 K
kT: 34.469 meV
Lattice constant (rough): 3.52 angstrom
Springs: surrogate 2.0, reference 2.4 eV/angstrom^2
Atoms 32, bonds 192, vibrational modes 93
Frames: surrogate n0 = 400, reference n1 = 100
Top phonon quantum, reference: 37.0 meV
Kolmogorov distance of U0/kT from gamma law: 0.0087
Model DeltaF in kT: 8.4780 kT
Model DeltaF per cell: 292.23 meV
Model DeltaF per atom, for this cell size: 9.132 meV
kT ln(n1/n0): -47.78 meV
Best C, formula: 244.44 meV
Best C, numerical search: 244.44 meV
Overlap sum I: 62.493
Standard error, optimal: 2.040 meV
Standard error, C off by -3 kT: 2.622 meV
Standard error, C off by +3 kT: 3.556 meV
Standard error, forward exponential, 400 frames: 2.835 meV
Standard error, reverse exponential, 100 frames, rough leading-order value: 8.211 meV
Standard error, best linear average of these: 2.680 meV
Standard error, forward only, 500 frames: 2.536 meV
Synthetic data sets: 6000
Scatter of their self-consistent roots: 2.037 meV
Mean root minus model DeltaF: 0.011 meV
One data set: mean w in surrogate frames: 320.26 meV
One data set: mean w in reference frames: 267.30 meV
One data set: DeltaF after 0 updates: 0.000 meV
One data set: DeltaF after 1 updates: 289.635 meV
One data set: DeltaF after 2 updates: 291.227 meV
One data set: DeltaF after 3 updates: 291.285 meV
One data set: DeltaF after 4 updates: 291.287 meV
One data set: converged DeltaF: 291.287 meV
One data set: error estimated from data: 2.218 meV
One data set: Fermi sums 62.3990 and 62.3990
One data set: slope of update at root: 0.0369
One data set: forward exponential estimate: 289.64 meV
One data set: reverse exponential estimate: 294.98 meV
Neglected in DeltaF: quantum nuclei: 13.08 meV
Neglected in DeltaF: geometric anharmonicity: -0.09 meV
  its sampling error: 0.01 meV
Neglected in DeltaF: half the modes at ratio 1.1, half 1.3: -5.58 meV
Rough inputs: bulk modulus 180 GPa, expansion 4e-05 /K
Rough inputs: 2 states/eV/atom, spin stiffness 400 meV angstrom^2
Size in F1: thermal expansion from static-lattice volume: -50 meV per cell
Size in F1: electronic excitation: -125 meV per cell
Size in F1: spin waves, low-temperature bulk formula scaled to cell volume: -9 meV per cell
Standard error if one frame in 5 is independent: 4.561 meV
all assertions hold
```
